# Implicit restart as a polynomial filter

## Conventions and statement

Let $A$ be a complex $N\times N$ matrix and $v_1$ a unit vector. A dagger denotes the conjugate transpose, $e_j$ is the $j$-th coordinate vector of the length the context requires, and all arithmetic is taken to be free of rounding. An $m$-step Arnoldi factorisation with start vector $v_1$ is a relation

$$AV_m=V_mH_m+f_me_m^{T},\qquad V_m^\dagger V_m=I,\qquad V_m^\dagger f_m=0, \tag{1}$$

where $V_m=(v_1,\dots,v_m)$ and $H_m$ is upper Hessenberg, that is, zero below its first subdiagonal. Column $j$ of (1) orthogonalises $Av_j$ against $v_1,\dots,v_j$, so building the factorisation takes $m$ products with $A$.

We assume that there is **no breakdown**: the subdiagonal entries $\beta_j=(H_m)_{j+1,j}$, $j<m$, and the norm $\beta_m=\|f_m\|$ are nonzero. The phases of the vectors are chosen to make all $\beta_j$ positive, and $v_{m+1}=f_m/\beta_m$. With this convention $A$ and $v_1$ determine the factorisation. The Ritz values are the zeros of $\chi_m(z)=\det(zI-H_m)$, and an eigenvector $y$ of $H_m$ gives the Ritz vector $V_my$.

Choose $p$ shifts $\mu_1,\dots,\mu_p$ with $1\le p\le m-1$, and put

$$k=m-p,\qquad \psi(z)=\prod_{j=1}^{p}(z-\mu_j).$$

Starting from $H^{(0)}=H_m$, the $j$-th shifted QR step is

$$H^{(j-1)}-\mu_jI=Q_jR_j,\qquad H^{(j)}=R_jQ_j+\mu_jI=Q_j^\dagger H^{(j-1)}Q_j. \tag{2}$$

The factors are formed with $m-1$ plane rotations, which remove the subdiagonal entries in turn, and a diagonal matrix of phases. Thus $Q_j$ is unitary and upper Hessenberg, and $R_j$ is upper triangular with a real non-negative diagonal, whether or not the shifted matrix is singular. An upper triangular matrix times a Hessenberg matrix is Hessenberg, so every $H^{(j)}$ is Hessenberg. Write

$$Q=Q_1\cdots Q_p,\qquad H^+=H^{(p)}=Q^\dagger H_mQ,\qquad \eta_l=(H^+)_{l+1,l}.$$

Let $V_k^+$ consist of the first $k$ columns of $V_mQ$, and let $H_k^+$ be the leading $k\times k$ block of $H^+$.

**Theorem.**

(a) The truncated matrices form a $k$-step Arnoldi factorisation without breakdown,

$$AV_k^+=V_k^+H_k^++f_k^+e_k^T,\qquad f_k^+=\eta_kV_mQe_{k+1}+Q_{mk}f_m. \tag{3}$$

All its parts follow from $V_m$, $H_m$ and $f_m$ with no new product with $A$.

(b) Its start vector is

$$v_1^+=\frac{\psi(A)v_1}{\|\psi(A)v_1\|}. \tag{4}$$

(c) Let the Ritz values, counted with multiplicity, be divided into $k$ wanted and $p$ unwanted ones, and let the shifts be the unwanted ones. These are called *exact shifts*. Then $\chi_m=\phi\,\psi$, where the monic polynomial $\phi$ has the wanted values as its zeros. In this case $\det(zI-H_k^+)=\phi(z)$ and $f_k^+=Q_{mk}f_m$.

## First derivation: band structure of the QR factors

This route follows the zeros of the matrices through the steps (2). Its tool is a rule for Hessenberg matrices. If a vector vanishes below row $i$, multiplication by a Hessenberg matrix $H$ gives a vector that vanishes below row $i+1$, and the entry in that row is the old entry in row $i$ times $H_{i+1,i}$. Repetition gives the **band rule**: for a monic polynomial $g$ of degree $d$ with $l+d\le m$, the vector $g(H)e_l$ vanishes below row $l+d$, and

$$\big[g(H)\big]_{l+d,\,l}=H_{l+1,l}\,H_{l+2,l+1}\cdots H_{l+d,l+d-1}. \tag{5}$$

### Truncation

Multiply (1) from the right by $Q$ and use $H_mQ=QH^+$:

$$A(V_mQ)=(V_mQ)H^++f_m\,(e_m^TQ). \tag{6}$$

Each factor $Q_j$ has one subdiagonal, so their product has at most $p$ of them: $Q_{il}=0$ for $i>l+p$. In the last row, $Q_{ml}=0$ for $l<m-p=k$. The term containing $f_m$ is therefore absent from the first $k-1$ columns of (6), and in column $k$ it equals $Q_{mk}f_m$.

Since $H^+$ is Hessenberg, its first $k$ columns have a single entry outside the block $H_k^+$, namely $\eta_k$ in position $(k+1,k)$. It contributes $\eta_kV_mQe_{k+1}$ to column $k$. The first $k$ columns of (6) are thus equation (3).

The columns of $V_mQ$ are orthonormal because $Q$ is unitary, and they are orthogonal to $f_m$ because they lie in the range of $V_m$. Hence $V_k^{+\dagger}V_k^+=I$ and $V_k^{+\dagger}f_k^+=0$. It remains to show that (3) has no breakdown.

### The accumulated factors

Let $P_j=Q_1\cdots Q_j$ and $S_j=R_j\cdots R_1$, with $P_0=S_0=I$. From (2), $P_{j-1}H^{(j-1)}=H_mP_{j-1}$, and so

$$P_jS_j=P_{j-1}\big(H^{(j-1)}-\mu_jI\big)S_{j-1}=(H_m-\mu_jI)\,P_{j-1}S_{j-1}.$$

Induction on $j$ gives, with the upper triangular matrix $R=S_p$,

$$QR=\psi(H_m). \tag{7}$$

The $p$ steps together therefore perform a QR factorisation of $\psi(H_m)$.

Take the entry $(l+p,l)$ of (7) for $l\le k$. In the sum $\sum_iQ_{l+p,i}R_{il}$ the band of $Q$ requires $i\ge l$ and the triangle of $R$ requires $i\le l$, which leaves one term. The band rule evaluates the right side:

$$Q_{l+p,l}\,R_{ll}=\beta_l\beta_{l+1}\cdots\beta_{l+p-1}>0,\qquad l=1,\dots,k. \tag{8}$$

Consequently $R_{11},\dots,R_{kk}$ are positive. The case $l=k$ gives $Q_{mk}>0$, and since the two terms of $f_k^+$ are orthogonal, $f_k^+\ne0$.

Because $H_m$ commutes with $\psi(H_m)$, equation (7) also gives

$$H^+R=Q^\dagger H_m\psi(H_m)=Q^\dagger\psi(H_m)H_m=RH_m.$$

The entry $(l+1,l)$ of this identity has one term on each side, and yields

$$\eta_l=\beta_l\,\frac{R_{l+1,l+1}}{R_{ll}},\qquad l=1,\dots,k. \tag{9}$$

Thus $\eta_1,\dots,\eta_{k-1}$ are positive, which completes (a).

### The start vector

The first column of (7) reads $R_{11}Qe_1=\psi(H_m)e_1$. To pass from $H_m$ to $A$, we show that

$$A^jv_1=V_mH_m^je_1,\qquad j=0,\dots,m-1.$$

This is true for $j=0$. If it holds for $j-1$, then (1) gives

$$A^jv_1=V_mH_m^je_1+f_m\,e_m^TH_m^{j-1}e_1.$$

By the band rule $H_m^{j-1}e_1$ vanishes below row $j$, so the last term is zero for $j\le m-1$. As $\psi$ has degree $p\le m-1$, it follows that

$$\psi(A)v_1=V_m\psi(H_m)e_1=R_{11}V_mQe_1=R_{11}v_1^+.$$

Here $v_1^+$ is a unit vector and $R_{11}>0$, so $R_{11}=\|\psi(A)v_1\|$. This is (b).

### Exact shifts

Let $\chi_m=\phi\psi$. The Cayley–Hamilton theorem gives $\phi(H_m)\psi(H_m)=0$, and with (7),

$$\phi(H^+)R=Q^\dagger\phi(H_m)\,QR=0.$$

The first column of this equation is $R_{11}\phi(H^+)e_1=0$, so $\phi(H^+)e_1=0$. By the band rule, entry $k+1$ of that vector is $\eta_1\cdots\eta_k$. The first $k-1$ factors are positive, and hence $\eta_k=0$. Equation (3) then gives $f_k^+=Q_{mk}f_m$.

With $\eta_k=0$ the matrix $H^+$ is block upper triangular, so $\phi(H_k^+)e_1=0$. The characteristic polynomial of $H_k^+$ annihilates $e_1$ too. Both polynomials are monic of degree $k$, and their difference has degree below $k$. If the difference were nonzero, of degree $d$, the band rule would give it a nonzero entry in row $d+1$ when applied to $e_1$. The two polynomials are therefore equal, which proves (c).

The Ritz vectors are retained as well. If $Q^{[k]}$ denotes the first $k$ columns of $Q$, then $\eta_k=0$ means $H_mQ^{[k]}=Q^{[k]}H_k^+$. An eigenvector $y$ of $H_k^+$ thus gives an eigenvector $Q^{[k]}y$ of $H_m$ with the same eigenvalue, and $V_k^+y=V_m(Q^{[k]}y)$.

## Second derivation: a change of weights for orthogonal polynomials

Now let $A$ be Hermitian and the shifts real. This route runs in the opposite direction: it constructs the factorisation that belongs to the filtered start vector, and then shows that the QR steps produce it.

### Factorisations and polynomials

Let $u_i$ be orthonormal eigenvectors of $A$ with eigenvalues $\lambda_1\le\dots\le\lambda_N$. The start vector defines weights $w_i=|u_i^\dagger v_1|^2$ and, for real polynomials, the product

$$\langle g,h\rangle=\sum_{i=1}^Nw_i\,g(\lambda_i)h(\lambda_i)=\big(g(A)v_1\big)^\dagger h(A)v_1. \tag{10}$$

The matrix $H_m=V_m^\dagger AV_m$ is Hermitian and Hessenberg with a positive subdiagonal. It is therefore real, symmetric and tridiagonal, and its Ritz values are real. Call its diagonal entries $\alpha_j$. The columns of (1) say that $v_{j+1}=\pi_j(A)v_1$, where $\pi_0=1$, $\beta_0\pi_{-1}=0$ and

$$x\,\pi_{j-1}=\beta_{j-1}\pi_{j-2}+\alpha_j\pi_{j-1}+\beta_j\pi_j,\qquad j=1,\dots,m. \tag{11}$$

Each $\pi_j$ has degree $j$ and a positive leading coefficient. Since $v_1,\dots,v_{m+1}$ are orthonormal, so are $\pi_0,\dots,\pi_m$. The product (10) is thus positive definite up to degree $m$, and

$$(H_m)_{il}=\langle\pi_{i-1},x\,\pi_{l-1}\rangle,\qquad i,l=1,\dots,m. \tag{12}$$

Conversely, suppose that the product belonging to some start vector is positive definite up to degree $n$. Gram–Schmidt orthogonalisation of $1,x,\dots,x^n$ gives orthonormal polynomials with positive leading coefficients. Because $\langle\pi_i,x\pi_{j-1}\rangle=\langle x\pi_i,\pi_{j-1}\rangle$ vanishes for $i<j-2$, they obey a recurrence of the form (11), in which $\beta_j$ is a ratio of leading coefficients and is positive. Replacing $x$ by $A$ and acting on the start vector gives an $n$-step factorisation without breakdown.

Finally, expansion of $\chi_j(x)=\det(xI-H_j)$ along its last row, for the leading blocks $H_j$, gives $\chi_j=(x-\alpha_j)\chi_{j-1}-\beta_{j-1}^2\chi_{j-2}$. Comparison with (11) shows that

$$\chi_j=\beta_1\cdots\beta_j\,\pi_j. \tag{13}$$

The characteristic polynomial of a $j$-step factorisation is therefore the monic polynomial of degree $j$ that is orthogonal to all lower degrees, and the residual vector is proportional to $\chi_j(A)v_1$.

### One shift

Put $\tilde v_1=(A-\mu)v_1/c$ with $c=\|(A-\mu)v_1\|$, which is positive because $x-\mu$ has a positive norm. The weights of $\tilde v_1$ are

$$\tilde w_i=(\lambda_i-\mu)^2w_i/c^2.$$

If $g$ is a nonzero polynomial of degree at most $m-1$, then $(x-\mu)g$ has degree at most $m$ and a positive norm under (10). The new product is thus positive definite up to degree $m-1$. Hence $\tilde v_1$ has an $(m-1)$-step factorisation without breakdown, with polynomials $\tilde\pi_j$, basis $\tilde V$ and tridiagonal matrix $\tilde H$.

To express it through the old one, define

$$q_l(x)=\frac{(x-\mu)\,\tilde\pi_{l-1}(x)}{c},\qquad l=1,\dots,m-1.$$

The $q_l$ are orthonormal under the *old* product. Each has degree $l$ and a positive leading coefficient, and $q_1,\dots,q_l$ span the polynomials of degree at most $l$ that vanish at $\mu$. There are therefore two expansions,

$$q_l=\sum_{i=1}^{m}G_{il}\,\pi_{i-1},\qquad (x-\mu)\,\pi_{l-1}=\sum_{n=1}^{l}U_{nl}\,q_n. \tag{14}$$

The $m\times(m-1)$ matrix $G$ has orthonormal columns, because both families are orthonormal. The matrix $U$ is upper triangular, and comparison of leading coefficients gives $U_{ll}>0$.

By (11), the coefficients of $(x-\mu)\pi_{l-1}$ in the basis $\pi_0,\dots,\pi_{m-1}$ form column $l$ of $H_m-\mu I$ for $l\le m-1$. Inserting the first expansion of (14) into the second gives

$$\text{first }m-1\text{ columns of }(H_m-\mu I)=GU. \tag{15}$$

A matrix with independent columns has a unique factorisation into orthonormal columns and an upper triangular matrix with a positive diagonal. So $G$ consists of the first $m-1$ columns of the unitary factor in the QR step (2) with shift $\mu$.

The new basis vectors are $\tilde\pi_{l-1}(A)\tilde v_1=q_l(A)v_1$, and by (12) the entries of $\tilde H$ are $\langle q_l,xq_n\rangle$. With (14) these statements become

$$\tilde V=V_mG,\qquad \tilde H=G^TH_mG. \tag{16}$$

One QR step, followed by deletion of the last column of the basis and the last row and column of the small matrix, thus gives the factorisation that starts from $\tilde v_1$.

### Several shifts

We claim that after $j$ steps the first $m-j$ columns of $V_mQ_1\cdots Q_j$ and the leading block of $H^{(j)}$ of order $m-j$ form the factorisation, without breakdown, whose start vector is a positive multiple of $(A-\mu_j)\cdots(A-\mu_1)v_1$. Equation (16) is the case $j=1$.

Suppose the claim holds for some $j<p$. Since $H^{(j)}$ is Hessenberg, the first $m-j-1$ columns of $H^{(j)}-\mu_{j+1}I$ vanish below row $m-j$. They are the corresponding columns of the shifted leading block, padded with zeros. By the uniqueness used after (15), the first $m-j-1$ columns of $Q_{j+1}$ are the matrix $G$ of that block, padded in the same way. Equation (16), applied to the block, then gives the claim for $j+1$.

At $j=p$ we have a $k$-step factorisation with matrices $V_k^+$ and $H_k^+$ and the start vector (4). Its weights are

$$w_i^+=\frac{\psi(\lambda_i)^2\,w_i}{\sum_n\psi(\lambda_n)^2\,w_n}. \tag{17}$$

Its residual is $f_k^+=(AV_k^+-V_k^+H_k^+)e_k$. By (1) and $H_mQ=QH^+$,

$$AV_k^+e_k=V_mQH^+e_k+Q_{mk}f_m.$$

Subtracting $V_k^+H_k^+e_k$ removes the first $k$ terms of $V_mQH^+e_k$ and leaves the residual in (3). This proves (a) and (b).

### Exact shifts

Let $\chi_m=\phi\psi$, and let $g$ have degree at most $k-1$. Then $\psi g$ has degree at most $m-1$, and (13) gives

$$\sum_iw_i\,\psi(\lambda_i)^2\,\phi(\lambda_i)g(\lambda_i)=\langle\chi_m,\psi g\rangle=0. \tag{18}$$

So $\phi$ is the monic polynomial of degree $k$ that is orthogonal to all lower degrees under the weights (17). By (13), applied to the new factorisation, it is the characteristic polynomial of $H_k^+$.

The new residual is proportional to $\phi(A)v_1^+$, hence to $\chi_m(A)v_1$, hence to $f_m$. Its component along $V_mQe_{k+1}$ must vanish, so $\eta_k=0$ and $f_k^+=Q_{mk}f_m$. This proves (c).

## What each route assumes

**Shared premises.** Both routes use arithmetic without rounding, an orthonormal basis, the absence of breakdown and $1\le p\le m-1$. Both use the same matrix $A$ before and after the restart. If a self-consistency update replaces $A$ by $A+\delta A$, the right side of (1) acquires the term $\delta A\,V_m$, which neither derivation contains. The theorem thus concerns a diagonalisation at a fixed potential.

**The band route** needs the Hessenberg form of each $Q_j$, which the construction by rotations supplies even for a singular step, and it needs the Cayley–Hamilton theorem for (c). It uses no symmetry of $A$ and no basis of eigenvectors. It therefore covers non-Hermitian matrices, complex shifts and an $H_m$ that cannot be diagonalised.

This route also fixes the length of the truncation. Since $Q_{mk}>0$, column $k$ of (6) contains a term outside the range of $V_m$. The form (1) admits such a term in its last column alone, so no more than $k$ columns can be kept.

**The polynomial route** needs a Hermitian $A$ and real shifts, so that (10) is a symmetric product with non-negative weights and (11) has three terms. It uses the spectral theorem and the uniqueness of the QR factorisation for independent columns. It uses neither (7) nor the Cayley–Hamilton theorem. Absence of breakdown appears as positive definiteness up to degree $m$. This is equivalent to $v_1$ having weight on at least $m+1$ distinct eigenvalues, because a nonzero polynomial of degree at most $m$ can vanish at any $m$ points but not at $m+1$.

This route gives the action of the filter on the spectrum, equation (17). A weight that is zero stays zero. Moreover, the projection of $g(A)v_1$ on an eigenspace is parallel to that of $v_1$, so restarts from a single vector reach at most one direction in a degenerate level.

**Convergence is not a premise of either route.** The division into wanted and unwanted Ritz values is arbitrary. With exact shifts the retained Ritz values and vectors are unchanged by the restart, so their residuals are unchanged too. They can change when the factorisation is extended from $k$ back to $m$ steps, which takes $p$ products with $A$.

## The lowest states of a finite-difference cluster

Represent a silicon cluster by a one-band model with hard walls; the numbers below belong to this model. Assume an effective mass $m^*$ of 0.3 electron masses, a grid spacing $\Delta$ of 0.2 nm and a box of $N_x\times N_y\times N_z$ interior points, with assumed values 14, 15 and 16. The order $N$ is then 3360.

With the seven-point Laplacian, $A$ has diagonal entries $6t$ and entries $-t$ between neighbouring points, where $t=\hbar^2/(2m^*\Delta^2)$ is 3.17 eV. Products of sine waves that vanish on the walls are eigenvectors, with eigenvalues

$$\lambda=4t\sum_{\nu=x,y,z}\sin^2\frac{\pi n_\nu}{2(N_\nu+1)},\qquad n_\nu=1,\dots,N_\nu.$$

The lowest 21 levels are non-degenerate. The levels that enter the filter are:

| Level | Energy (eV) |
|---|---|
| $\lambda_1$ | 0.3689 |
| $\lambda_{20}$ | 2.048 |
| $a=\lambda_{21}$ | 2.107 |
| $b=\lambda_N$ | 37.73 |

To seek the lowest 20 states, take $m$ = 40 and $p$ = 20, so that $k=20$. Suppose that $v_1$ has weight on each wanted state and that no breakdown occurs. With the 20 highest Ritz values as shifts, part (c) leaves the 20 lowest in $H_k^+$.

Part (b) holds for any shifts, and a choice adapted to $[a,b]$ gives a bound on the filtering. Take

$$\mu_j=\frac{a+b}{2}+\frac{b-a}{2}\cos\frac{(2j-1)\pi}{2p}.$$

These are the zeros of the Chebyshev polynomial $T_p$ mapped to $[a,b]$, so

$$\psi(x)=2\left(\frac{b-a}{4}\right)^pT_p\!\left(\frac{2x-a-b}{b-a}\right).$$

On $[-1,1]$ we have $|T_p|\le1$, and outside it $|T_p(y)|=\cosh(p\,\operatorname{arcosh}|y|)$. Measure the unwanted part of the start vector relative to a wanted state $i$ by $\rho_i=\big(\sum_{l>k}w_l/w_i\big)^{1/2}$. Equation (17) then gives

$$\rho_i^+\le\frac{\rho_i}{\gamma_i},\qquad \gamma_i=\cosh\!\left[p\,\operatorname{arcosh}\!\left(1+\frac{2(a-\lambda_i)}{b-a}\right)\right]. \tag{19}$$

The factor $\gamma_i$ decreases as $\lambda_i$ rises, from 3200 for the lowest state to 2.64 for the twentieth.

Extending a factorisation does not change its start vector, so $r$ restarts with these shifts apply $\psi(A)^r$ to $v_1$ and divide every $\rho_i$ by at least $\gamma_{20}^{\,r}$. A reduction by a factor of 1 × 10⁶ is guaranteed after $r$ = 15 restarts. These take $m+(r-1)p$ = 320 products with $A$, whereas rebuilding each $m$-step factorisation from its filtered start vector takes $rm$ = 600. In place of the products it saves, each implicit restart forms $V_k^+$ from $V_m$. Column $l$ of $Q$ has at most $l+p$ nonzero entries, so this takes at most $N[kp+k(k+1)/2]$ = 2.05 × 10⁶ multiply-add operations.